# Schottky barrier lowering and leakage in a hafnia-like film: test program

```python
# Result under test: the image force lowers a metal-insulator barrier by
#   lowering = sqrt(e^3 F / (4 pi eps0 eps_inf)),
# about 0.19 eV for F = 1 MV/cm and eps_inf = 4.
# F: actual field in the film at the electrode; eps_inf: high-frequency
# relative permittivity; x: distance from the metal. The image energy is -a/x,
# with a = e^2/(16 pi eps0 eps_inf). Working units: eV, nm, V/nm.
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import digamma

COULOMB = c.e / (4 * np.pi * c.epsilon_0) * 1e9  # e^2/(4 pi eps0), eV nm
MV_CM = 0.1                                    # 1 MV/cm in V/nm

# Round inputs in the regime of a hafnia memory capacitor
field = 1.0 * MV_CM
eps_inf = 4.0
eps_static = 30.0
thickness = 10.0
barrier = 2.0
mass_ratio = 0.2
temperature = 300.0
hot_temperature = 358.0
phonon_period = 100.0       # fs, longitudinal
screening_length = 0.05     # nm
polarization = 20.0         # uC/cm2
uncompensated = 0.01
breakdown = 4.0             # MV/cm
lattice_spacing = 0.5       # nm


def image_coefficient(eps):
    return COULOMB / (4 * eps)


def lowering_formula(f, eps):
    return np.sqrt(COULOMB * f / eps)


def barrier_top(potential, low, high):
    found = minimize_scalar(lambda x: -potential(x), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-9})
    return found.x, -found.fun


a = image_coefficient(eps_inf)
x_top = np.sqrt(a / field)
lowering = lowering_formula(field, eps_inf)


# Image force from the electric stress on the metal surface
def stress_force(x0):
    h = 1e-3 * x0

    def potential(rho, x):
        return COULOMB / eps_inf * (1 / np.hypot(rho, x - x0)
                                    - 1 / np.hypot(rho, x + x0))

    def ring(rho):
        normal_field = (potential(rho, h) - potential(rho, -h)) / (2 * h)
        permittivity = eps_inf / (4 * np.pi * COULOMB)
        return 0.5 * permittivity * normal_field**2 * 2 * np.pi * rho

    return quad(ring, 0, 50 * x0, epsabs=0, epsrel=1e-7, limit=200)[0]


force_numeric = stress_force(x_top)
assert np.isclose(force_numeric, a / x_top**2, rtol=1e-5)
image_energy = -quad(stress_force, x_top, np.inf, epsabs=0, epsrel=1e-6)[0]
assert np.isclose(image_energy, -a / x_top, rtol=2e-5)
real_pair_energy = -COULOMB / (eps_inf * 2 * x_top)
assert np.isclose(image_energy / real_pair_energy, 0.5, rtol=2e-5)

# Position and height of the barrier top by direct maximization
for f in (0.25 * MV_CM, field, 4 * MV_CM):
    for eps in (2.0, eps_inf, eps_static):
        coefficient = image_coefficient(eps)
        x_found, top = barrier_top(
            lambda x: -f * x - coefficient / x, 0.01, 20)
        assert np.isclose(x_found, np.sqrt(coefficient / f), rtol=1e-5)
        assert np.isclose(-top, lowering_formula(f, eps), rtol=1e-8)
x_numeric, top_numeric = barrier_top(lambda x: -field * x - a / x, 0.01, 20)
assert abs(-top_numeric - 0.19) < 0.005


# Emission over the top, from the supply of electrons in the metal
def thermal_energy(t):
    return c.k * t / c.e


def emission_integral(height, t):
    kt = thermal_energy(t)
    return quad(lambda y: np.log1p(np.exp(-height / kt - y)), 0, 40,
                epsabs=0, epsrel=1e-9)[0]


factors = []
for t in (temperature, hot_temperature):
    ratio = (emission_integral(barrier - lowering, t)
             / emission_integral(barrier, t))
    factor = np.exp(lowering / thermal_energy(t))
    assert np.isclose(ratio, factor, rtol=1e-6)
    factors.append(factor)

kt = thermal_energy(temperature)
mass = mass_ratio * c.m_e
richardson = 4 * np.pi * c.e * mass * c.k**2 / c.h**3 * 1e-4  # A/(cm2 K2)
half_moment = quad(lambda u: u * np.exp(-u * u / 2), 0, np.inf)[0]
momentum_flux = (2 * c.e / c.h**3 * (mass * c.k * temperature)**2 / mass
                 * 2 * np.pi * half_moment**2 * 1e-4)
assert np.isclose(momentum_flux, richardson * temperature**2, rtol=1e-7)
over_current = (richardson * temperature**2
                * np.exp(-(barrier - lowering) / kt))

# Partial lattice response during the crossing
speed = np.sqrt(c.k * temperature / mass)
crossing_time = x_top * 1e-9 / speed * 1e15
phase = 2 * np.pi * crossing_time / phonon_period
motion = solve_ivp(lambda s, y: [y[1], 1 - y[0]], (0, phase), [0, 0],
                   rtol=1e-9, atol=1e-11)
response = motion.y[0, -1]
assert np.isclose(response, 1 - np.cos(phase), atol=1e-7)
eps_crossing = 1 / (1 / eps_inf - response * (1 / eps_inf - 1 / eps_static))
lowering_crossing = lowering_formula(field, eps_crossing)
lowering_static = lowering_formula(field, eps_static)
assert lowering_static < lowering_crossing < lowering


# Images in both electrodes
def two_plate_image(x):
    z = x / thickness
    return a / thickness * (digamma(z) + digamma(1 - z) + 2 * np.euler_gamma)


n = np.arange(1, 100001)
for x in (x_top, 0.5 * thickness):
    series = np.sum(1 / (n * thickness)
                    - 1 / (2 * (n * thickness - x))
                    - 1 / (2 * (n * thickness + x)))
    image_sum = COULOMB / (2 * eps_inf) * (series - 1 / (2 * x))
    assert np.isclose(image_sum, two_plate_image(x), rtol=1e-7)
_, top_two = barrier_top(lambda x: -field * x + two_plate_image(x), 0.05, 5)
two_plate_change = -top_two - lowering
assert abs(two_plate_change) < 0.01 * lowering

# Field penetration into the electrode, as a retreat of the image plane
plane_shift = eps_inf * screening_length
_, top_shifted = barrier_top(
    lambda x: -field * x - a / (x + plane_shift), 0.01, 20)
screening_change = -top_shifted - lowering
assert np.isclose(screening_change, -field * plane_shift, rtol=1e-6)

# Extra field of uncompensated polarization charge
extra_field = (uncompensated * polarization * 1e-2
               / (c.epsilon_0 * eps_static) * 1e-9)
charge_change = lowering_formula(field + extra_field, eps_inf) - lowering

# Semiclassical tunnelling through the complete barrier
dx = thickness / 4000
grid = (np.arange(4000) + 0.5) * dx
wave_factor = np.sqrt(2 * mass * c.e) / c.hbar * 1e-9  # 1/(nm sqrt(eV))


def tunnel_exponent(profile, energy):
    return 2 * wave_factor * np.sum(
        np.sqrt(np.clip(profile - energy, 0, None))) * dx


voltage = field * thickness
bare_profile = barrier - field * grid
bare_exponent = tunnel_exponent(bare_profile, 0)
bare_formula = (4 * wave_factor / (3 * field)
                * (barrier**1.5 - (barrier - voltage)**1.5))
assert np.isclose(bare_exponent, bare_formula, rtol=1e-6)
profile = bare_profile + two_plate_image(grid)
fermi_exponent = tunnel_exponent(profile, 0)
energies = np.linspace(-2, barrier + top_two, 1600)
transmission = np.array([1 / (1 + np.exp(tunnel_exponent(profile, e)))
                         for e in energies])
supply = (np.logaddexp(0, -energies / kt)
          - np.logaddexp(0, -(energies + voltage) / kt))
tunnel_current = (richardson * temperature**2
                  * trapezoid(transmission * supply, energies) / kt)
assert tunnel_current > over_current
assert max(tunnel_current, over_current) < 1e-10


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Field", field / MV_CM, "MV/cm")
show("Field in working units", field, "V/nm")
show("High-frequency relative permittivity", eps_inf)
show("e^2/(4 pi eps0)", COULOMB, "eV nm", 6)
show("Image coefficient a", a, "eV nm", 5)
show("Distance to barrier top, formula", x_top, "nm")
show("Distance to barrier top, numerical", x_numeric, "nm")
show("Image force at top, from surface stress", force_numeric, "eV/nm")
show("Image energy at top, from work", image_energy, "eV")
show("Barrier lowering, formula", lowering, "eV")
show("Barrier lowering, numerical", -top_numeric, "eV")
show("Barrier lowering in joules", lowering * c.e, "J")
show("Barrier before lowering (rough)", barrier, "eV")
show("Barrier after lowering", barrier - lowering, "eV")
show("Temperature", temperature, "K")
show("Thermal energy", kt, "eV")
show("Over-barrier emission factor at 300 K", factors[0])
show("Higher temperature of use", hot_temperature, "K")
show("Over-barrier emission factor at 358 K", factors[1])
show("Static relative permittivity (rough)", eps_static)
show("Lowering with static permittivity", lowering_static, "eV")
show("Effective mass / electron mass (rough)", mass_ratio)
show("Thermal speed", speed, "m/s", 3)
show("Crossing time at thermal speed", crossing_time, "fs", 3)
show("Longitudinal lattice period (rough)", phonon_period, "fs")
show("Lattice response fraction", response, "", 3)
show("Effective permittivity during crossing", eps_crossing, "", 3)
show("Lowering with partial lattice response", lowering_crossing, "eV", 3)
show("Film thickness", thickness, "nm")
show("Change from second electrode", two_plate_change, "eV", 2)
show("Electrode screening length (rough)", screening_length, "nm")
show("Retreat of image plane", plane_shift, "nm")
show("Change from electrode screening", screening_change, "eV", 2)
show("Polarization (rough)", polarization, "uC/cm2")
show("Uncompensated fraction", uncompensated)
show("Extra field from that charge", extra_field / MV_CM, "MV/cm", 2)
show("Change in image lowering from that field", charge_change, "eV", 2)
show("Breakdown field (rough)", breakdown, "MV/cm")
show("Field / breakdown field", field / MV_CM / breakdown)
show("Lattice spacing (rough)", lattice_spacing, "nm")
show("Distance to top / lattice spacing", x_top / lattice_spacing, "", 2)
show("Voltage across film", voltage, "V")
show("Richardson constant with film mass", richardson, "A/(cm2 K2)")
show("Tunnelling exponent at Fermi level, no image", bare_exponent, "", 3)
show("Tunnelling exponent at Fermi level, with image", fermi_exponent, "", 3)
show("Over-barrier current density, no reflection", over_current, "A/cm2", 2)
show("Tunnelling current density", tunnel_current, "A/cm2", 2)
show("Tunnelling / over-barrier current", tunnel_current / over_current, "", 2)
print("verified")
```

Running it gives:

```
Field: 1 MV/cm
Field in working units: 0.1 V/nm
High-frequency relative permittivity: 4
e^2/(4 pi eps0): 1.43996 eV nm
Image coefficient a: 0.089998 eV nm
Distance to barrier top, formula: 0.9487 nm
Distance to barrier top, numerical: 0.9487 nm
Image force at top, from surface stress: 0.1 eV/nm
Image energy at top, from work: -0.09487 eV
Barrier lowering, formula: 0.1897 eV
Barrier lowering, numerical: 0.1897 eV
Barrier lowering in joules: 3.04e-20 J
Barrier before lowering (rough): 2 eV
Barrier after lowering: 1.81 eV
Temperature: 300 K
Thermal energy: 0.02585 eV
Over-barrier emission factor at 300 K: 1540
Higher temperature of use: 358 K
Over-barrier emission factor at 358 K: 468.8
Static relative permittivity (rough): 30
Lowering with static permittivity: 0.06928 eV
Effective mass / electron mass (rough): 0.2
Thermal speed: 1.51e+05 m/s
Crossing time at thermal speed: 6.29 fs
Longitudinal lattice period (rough): 100 fs
Lattice response fraction: 0.0771
Effective permittivity during crossing: 4.29
Lowering with partial lattice response: 0.183 eV
Film thickness: 10 nm
Change from second electrode: 0.0002 eV
Electrode screening length (rough): 0.05 nm
Retreat of image plane: 0.2 nm
Change from electrode screening: -0.02 eV
Polarization (rough): 20 uC/cm2
Uncompensated fraction: 0.01
Extra field from that charge: 0.075 MV/cm
Change in image lowering from that field: 0.007 eV
Breakdown field (rough): 4 MV/cm
Field / breakdown field: 0.25
Lattice spacing (rough): 0.5 nm
Distance to top / lattice spacing: 1.9
Voltage across film: 1 V
Richardson constant with film mass: 24.03 A/(cm2 K2)
Tunnelling exponent at Fermi level, no image: 55.9
Tunnelling exponent at Fermi level, with image: 53.5
Over-barrier current density, no reflection: 8.4e-25 A/cm2
Tunnelling current density: 8.3e-17 A/cm2
Tunnelling / over-barrier current: 9.8e+07
verified
```
